Dear Marta,

Your stopped-flow traces begin after part of the reaction is over. The six problems below recover the moment at which the reaction began and the dead time that hides it.

Conventions. The recorder clock reads s, and its zero is arbitrary. True time zero s₀ is the clock reading at which the observed liquid was mixed, so its age is t = s − s₀. The first usable reading, after the flow has stopped, is taken at s_f. The dead time is t_d = s_f − s₀. I take mixing as instantaneous and all liquid in the light path as equally old. A is the decadic absorbance, and ln is the natural logarithm.


PROBLEM 1. The decay law

X and Y react as X + Y → P + Q with rate κ[X][Y]. No product is present at mixing, and Y is in such excess that the rate law may treat [Y] as constant. The absorbance obeys Beer's law. How does the distance from the endpoint, D = A − A∞, depend on age?

Solution. Let x be the concentration of X, with initial values x₀ for X and y₀ for Y after mixing. Stoichiometry gives [Y] = y₀ − x₀ + x and [P] = [Q] = x₀ − x. With path length ℓ and absorption coefficients ε,

A = ℓ[ε_X x + ε_Y (y₀ − x₀ + x) + (ε_P + ε_Q)(x₀ − x)].

At the endpoint x = 0. Subtracting that value leaves

D = ℓ(ε_X + ε_Y − ε_P − ε_Q) x.

So D is proportional to x. I take the bracket as positive; if it is negative, use |D|. The rate law becomes dx/dt = −kx with k = κy₀, hence

D(t) = D₀ exp(−kt), with D₀ = ℓ(ε_X + ε_Y − ε_P − ε_Q) x₀.

D₀ does not contain y₀. Changing the excess reagent therefore changes k and leaves the total amplitude D₀ as it was.


PROBLEM 2. Dead time from one trace

D₀ is known from a separate measurement, k from the slope of ln D, and D_f is the distance from the endpoint at s_f. Find t_d. Which k makes t_d least sensitive to a small error σ in D_f, if D₀ and k are free of error?

Solution. At s_f the age is t_d, so the observed fraction of the amplitude is

D_f/D₀ = exp(−k t_d),

and therefore

t_d = ln(D₀/D_f)/k.

Differentiating with respect to D_f gives −1/(k D_f). To first order the error in t_d has the size

σ/(k D_f) = σ exp(k t_d)/(k D₀).

At fixed t_d, the logarithm of this expression has the k-derivative t_d − 1/k. It is negative below k = 1/t_d and positive above, so the error is smallest at k t_d = 1. The observed fraction is then 1/e.


PROBLEM 3. Time zero from two traces

Two runs, a and b, have different rate constants but the same D₀, whose value is unknown. Find s₀ and t_d.

Solution. On the recorder clock each run gives a straight line,

ln D = ln D₀ − k(s − s₀).

At s = s₀ the right-hand side equals ln D₀ whatever k is. Both lines pass through the point (s₀, ln D₀), and since their slopes differ they meet nowhere else. The crossing gives true time zero by its position and the total amplitude by its height.

To locate it, write each line from its first usable reading, ln D = ln D_f − k(s − s_f). Equating the two lines gives

s₀ − s_f = −ln(D_f,a/D_f,b)/(k_b − k_a),

so

t_d = ln(D_f,a/D_f,b)/(k_b − k_a).


PROBLEM 4. More than two traces

With reading errors, three or more lines need not meet in one point. Find the unweighted least-squares values of t_d and ln D₀, with the errors assigned to ln D_f.

Solution. Write y = ln D_f. Problem 2 gives y = ln D₀ − k t_d, a straight line in k with slope −t_d. Minimise the sum over runs of (y − ln D₀ + k t_d)². Setting the derivative with respect to ln D₀ to zero gives

ln D₀ = ȳ + k̄ t_d,

where bars denote means over the runs. Inserting this and setting the derivative with respect to t_d to zero gives

t_d = −Σ(k − k̄)(y − ȳ) / Σ(k − k̄)².

For two runs this reduces to the result of Problem 3.


PROBLEM 5. Unequal totals

Suppose the two runs have different total amplitudes, D₀,a and D₀,b. Where do their lines cross?

Solution. Let u be the distance of the crossing from s₀. Then

ln D₀,a − k_a u = ln D₀,b − k_b u,

which gives

u = ln(D₀,b/D₀,a)/(k_b − k_a).

If the faster run b has the larger total, u is positive. The crossing comes too late, and the dead time read from it is too short by u.


PROBLEM 6. Cerium(IV) reduced by iron(II)

A model sample from a chromium-mask etch bath contains cerium(IV) in acid. It is mixed with excess iron(II):

Ce(IV) + Fe(II) → Ce(III) + Fe(III).

The rate is assumed to be first order in each reactant, and cerium(IV) is assumed to be the sole absorber at the probe wavelength. After mixing, every run starts with 0.1 mol/m³ of cerium(IV). A blank, in which iron-free acid replaces the iron solution at the same mixing ratio, gives a steady absorbance of 0.500. The first usable reading is at s_f = 4.0 ms. These made-up readings complete the data:

Run A: iron(II) 2 mol/m³, k = 120 s⁻¹, D_f = 0.418
Run B: iron(II) 4 mol/m³, k = 240 s⁻¹, D_f = 0.349
Run C: iron(II) 8 mol/m³, k = 480 s⁻¹, D_f = 0.243

Find the dead time and true time zero. Take an assumed reading error of σ = 0.001 in D_f.

Solution. First check the premises. The ratio k/[Fe(II)] is 60.0 m³/(mol s) in all three runs, as the rate law requires. By the 1:1 stoichiometry, run A can consume at most 5.00 % of its iron, and the other runs a smaller share. I treat the iron concentration as constant. The cerium concentration, path and wavelength are the same throughout, so D₀ is common to the runs.

Since cerium(IV) alone absorbs, A∞ = 0 and the blank gives D₀ directly. Problem 2 then yields, run by run:

Run A: observed fraction 0.836, t_d = 1.49 ms, error 0.020 ms
Run B: observed fraction 0.698, t_d = 1.50 ms, error 0.012 ms
Run C: observed fraction 0.486, t_d = 1.50 ms, error 0.0086 ms

The three dead times span 0.010 ms, less than the reading error of run A alone. The fastest run has the smallest error.

Now set the blank aside. The lines of runs A and C cross at a distance

ln(D_f,A/D_f,C)/(k_C − k_A) = 1.51 ms

before s_f. The least-squares formula of Problem 4, applied to all three runs, gives

t_d = 1.51 ms and D₀ = 0.501.

This D₀ differs from the blank by 0.19 %, so the amplitude found by extrapolation agrees with the one measured separately. True time zero on your recorder is

s₀ = s_f − t_d = 2.49 ms.

Two consequences follow for your next runs. By Problem 2, the best single trace has k = 1/t_d = 664 s⁻¹, which in this model calls for 11.1 mol/m³ of iron(II). By Problem 5, if run C had started with 1 % more cerium(IV) than run A, their crossing would shift by 0.0276 ms and the dead time would come out short by that amount. Fill the cerium syringe for all runs from one stock solution, keep the mixing ratio fixed, and vary the iron alone.

Yours,
Jonas